# Why Block Renormalization Fails at the Joint, and What Repairs It: a numerical check

```python
# Result under test: for one particle on an open chain, keeping the lowest states
# of isolated blocks (Wilson-style blocking) gives a far too high energy, because
# those states are tiny at the joint; states chosen by the density matrix of a
# larger system cure this, and sweeps from a good start reach the ground state.
# H has 2 on each site and -1 between neighbours; energies in the hopping t.
# l: sites per block, m: kept states per block, E: ground energy.
import numpy as np
from scipy.linalg import eigh_tridiagonal, block_diag


def lowest_states(sites, count, joint=1.0, last_diagonal=2.0):
    """Lowest states by diagonalization; 'joint' is the middle bond strength."""
    diagonal = np.full(sites, 2.0)
    diagonal[-1] = last_diagonal
    bonds = -np.ones(sites - 1)
    if joint != 1.0:
        bonds[sites // 2 - 1] = -joint
    return eigh_tridiagonal(diagonal, bonds, select='i',
                            select_range=(0, count - 1))


def apply_h(states, joint=1.0):
    """Apply H to the columns of 'states'."""
    bonds = -np.ones((len(states) - 1, 1))
    bonds[len(states) // 2 - 1] = -joint
    result = 2.0 * states
    result[:-1] += bonds * states[1:]
    result[1:] += bonds * states[:-1]
    return result


def join(left, right, joint=1.0):
    """Diagonalize H of the joined chain within the kept block states."""
    basis = block_diag(left, right)
    energies, coefficients = np.linalg.eigh(basis.T @ apply_h(basis, joint))
    return energies, basis @ coefficients


print("Energies in units of the hopping t")

# --- One joining step with block states of lowest energy ---
m = 4
print(f"Single joining, kept states per block m = {m}")
for l in (50, 200, 800):
    e, phi = lowest_states(l, m)
    k = np.arange(1, m + 1)
    assert np.allclose(e, 4*np.sin(k*np.pi/(2*(l + 1)))**2, rtol=1e-7, atol=0)
    assert np.allclose(np.abs(phi[-1]),
                       np.sqrt(2/(l + 1))*np.sin(k*np.pi/(l + 1)), rtol=1e-5)
    joined_e, joined_psi = join(phi, phi[::-1])
    E_kept = joined_e[0]
    E_true = lowest_states(2*l, 1)[0][0]
    edge_weight = np.sum(phi[-1]**2)
    lower, upper = e[0] - edge_weight, e[0] - phi[-1, 0]**2
    assert lower - 1e-12 <= E_kept <= upper + 1e-12
    ratio = E_kept / E_true
    dip = abs(joined_psi[l - 1, 0]) / np.max(np.abs(joined_psi[:, 0]))
    print(f" l={l}: block e1={e[0]:.5e}, kept E={E_kept:.5e}, "
          f"true E={E_true:.5e} t")
    print(f"   bounds {lower:.5e} to {upper:.5e} t; kept/true={ratio:.4f}")
    print(f"   A^2/e1={edge_weight/e[0]:.4f}; joint amplitude/max={dip:.5f}")
assert abs(ratio - 4) < 0.05
assert abs(edge_weight/e[0] / (m*(m + 1)*(2*m + 1)/(3*(l + 1))) - 1) < 0.01
assert dip < 0.1

# --- What the kept states miss, and the free-end control ---
l = 200
e, phi = lowest_states(l, m)
true_e, true_psi = lowest_states(2*l, 1)
half = true_psi[:l, 0] / np.linalg.norm(true_psi[:l, 0])
overlaps = phi.T @ half
assert np.allclose(overlaps, half[-1]*phi[-1]/(e - true_e[0]), atol=1e-6)
free_e, free_phi = lowest_states(l, 1, last_diagonal=1.0)
assert abs(abs(free_phi[:, 0] @ half) - 1) < 1e-9
E_free = join(free_phi, free_phi[::-1])[0][0]
assert abs(E_free/true_e[0] - 1) < 1e-7
true_dip = abs(true_psi[l - 1, 0]) / np.max(np.abs(true_psi))
assert true_dip > 0.999
print(f"True half state, l={l}: |overlaps| with kept states "
      + ", ".join(f"{abs(c):.4f}" for c in overlaps))
print(f" weight missed by {m} states: {1 - np.sum(overlaps**2):.4f}")
print(f" true joint amplitude/max: {true_dip:.5f}")
print(f" one free-end state per block: E={E_free:.5e} t, true {true_e[0]:.5e} t")

# --- Weak-bond control: the same blocking is accurate ---
l, weak = 50, 0.01
e, phi = lowest_states(l, m)
E_weak_kept = join(phi, phi[::-1], weak)[0][0]
E_weak_true = lowest_states(2*l, 1, joint=weak)[0][0]
weak_error = E_weak_kept/E_weak_true - 1
assert -1e-10 < weak_error < 1e-3
print(f"Weak joint bond {weak} t, l={l}: relative energy error {weak_error:.2e}")

# --- Repeated Wilson-style doubling ---
N, m_wilson = 512, 8
e, kept = lowest_states(8, 8)
E_old = e[0]
print(f"Repeated blocking, m = {m_wilson}")
while len(kept) < N:
    edge_product = np.linalg.norm(kept[0]) * np.linalg.norm(kept[-1])
    energies, states = join(kept, kept)
    E_wilson = energies[0]
    assert E_wilson >= E_old - edge_product - 1e-12
    kept, E_old = states[:, :m_wilson], E_wilson
    E_true = lowest_states(len(kept), 1)[0][0]
    assert E_wilson >= E_true - 1e-12
    print(f" {len(kept)} sites: E={E_wilson:.5e}, true={E_true:.5e} t, "
          f"edge product={edge_product:.3e}")
assert E_wilson/E_true > 100
print(f" final ratio blocked/true: {E_wilson/E_true:.1f}")

# --- Reduced density matrix from the full occupation-number state ---
sites, cut = 6, 2
psi = lowest_states(sites, 1)[1][:, 0]
fock = np.zeros(2**sites)
for j in range(sites):
    fock[1 << (sites - 1 - j)] = psi[j]
matrix = fock.reshape(2**cut, 2**(sites - cut))
rho = matrix @ matrix.T
left_weight = np.sum(psi[:cut]**2)
rho_values = np.linalg.eigvalsh(rho)
assert np.allclose(rho_values[-2:], sorted([left_weight, 1 - left_weight]))
assert np.allclose(rho_values[:-2], 0, atol=1e-12)
restricted = np.zeros(2**cut)
for j in range(cut):
    restricted[1 << (cut - 1 - j)] = psi[j]
assert np.allclose(rho @ restricted, left_weight*restricted)
print(f"{sites} sites, left block {cut}: density-matrix weights "
      f"{left_weight:.4f} (particle), {1 - left_weight:.4f} (empty)")

# --- Optimal choice for several target states ---
l, targets, keep = 16, 4, 2
parts = lowest_states(2*l, targets)[1][:l]
values, vectors = np.linalg.eigh(parts @ parts.T / targets)


def mean_loss(space):
    return np.sum((parts - space @ (space.T @ parts))**2) / targets


best = mean_loss(vectors[:, -keep:])
assert abs(best - np.sum(values[:-keep])) < 1e-12
energy_choice = mean_loss(lowest_states(l, keep)[1])
assert energy_choice > best
rng = np.random.default_rng(1)
for size in (0.01, 0.1, 1.0, 100.0):
    for _ in range(50):
        trial = vectors[:, -keep:] + size*rng.normal(size=(l, keep))
        assert mean_loss(np.linalg.qr(trial)[0]) >= best - 1e-12
print(f"{targets} targets on {2*l} sites, {keep} kept in left half: mean loss")
print(f" density-matrix choice {best:.5f}, lowest-energy choice "
      f"{energy_choice:.5f}")


# --- Density-matrix growth and sweeps, one kept one-particle state per block ---
def solve_superblock(left, right):
    """Each block vector runs from the outer end of the chain to the joint."""
    h_left = 2 - 2*left[:-1] @ left[1:]
    h_right = 2 - 2*right[:-1] @ right[1:]
    small_h = np.array([[h_left, -left[-1], 0, 0],
                        [-left[-1], 2, -1, 0],
                        [0, -1, 2, -right[-1]],
                        [0, 0, -right[-1], h_right]])
    energies, coefficients = np.linalg.eigh(small_h)
    return energies[0], np.abs(coefficients[:, 0])


def grow(block, block_amplitude, site_amplitude):
    vector = np.append(block_amplitude*block, site_amplitude)
    return vector / np.linalg.norm(vector)


def move_right(left, right, length, first, stop, energy):
    """Rebuild left blocks; the energy must never rise."""
    for n in range(first, stop):
        new_energy, c = solve_superblock(left[n], right[length - n - 2])
        assert new_energy <= energy + 1e-13
        energy = new_energy
        left[n + 1] = grow(left[n], c[0], c[1])
    return energy


def full_sweep(left, right, length, first, energy):
    """Move to the right end, then to the left end; return energy and psi."""
    energy = move_right(left, right, length, first, length - 2, energy)
    for n in range(length - 3, 0, -1):
        new_energy, c = solve_superblock(left[n], right[length - n - 2])
        assert new_energy <= energy + 1e-13
        energy = new_energy
        right[length - n - 1] = grow(right[length - n - 2], c[3], c[2])
    psi = np.concatenate([c[0]*left[1], [c[1], c[2]],
                          c[3]*right[length - 3][::-1]])
    return energy, psi


def grow_chain(length, sweep_on_the_way):
    """Add two middle sites at a time; optionally sweep after 5 % growth."""
    left, last_swept = {1: np.array([1.0])}, 1
    for n in range(1, length//2):
        size = 2*n + 2
        energy, c = solve_superblock(left[n], left[n])
        left[n + 1] = grow(left[n], c[0], c[1])
        if sweep_on_the_way and size < length and size >= 1.05*last_swept:
            right = dict(left)
            swept_energy, _ = full_sweep(left, right, size, n, energy)
            move_right(left, right, size, 1, size//2, swept_energy)
            last_swept = size
    return energy, left


print(f"Density-matrix selection, {N} sites, one state per block")
true_psi = lowest_states(N, 1)[1][:, 0]
for good_start, sweeps in ((False, 2), (True, 5)):
    E_dm, left = grow_chain(N, good_start)
    right = dict(left)
    print(" growth with sweeps:" if good_start else " growth without sweeps:")
    print(f"  start: E={E_dm:.8e} t, relative error {E_dm/E_true - 1:.2e}")
    first = N//2 - 1
    for sweep in range(1, sweeps + 1):
        E_dm, psi = full_sweep(left, right, N, first, E_dm)
        first = 1
        print(f"  sweep {sweep}: E={E_dm:.8e} t, "
              f"relative error {E_dm/E_true - 1:.1e}")
    # Exact amplitudes are all positive: a printed zero is eigensolver rounding.
    # The poor start also converges, but slowly; two sweeps are far too few.
    smallest = np.min(psi)/np.max(psi)
    print(f"  smallest/largest amplitude: {smallest:.2e}")
    if not good_start:
        assert E_dm/E_true > 2 and smallest < 1e-6

residual = np.max(np.abs(apply_h(psi[:, None])[:, 0] - E_dm*psi))
overlap = abs(psi @ true_psi)
assert abs(E_dm/E_true - 1) < 1e-7
assert residual < 1e-7
assert abs(overlap - 1) < 1e-7
true_smallest = np.min(np.abs(true_psi))/np.max(np.abs(true_psi))
print(f" true E={E_true:.8e} t; smallest/largest {true_smallest:.2e}")
print(f" overlap with true state {overlap:.9f}")
print(f" largest residual of (H-E)psi: {residual:.1e} t")

print("no test failed")
```

Printed output:

```
Energies in units of the hopping t
Single joining, kept states per block m = 4
 l=50: block e1=3.79334e-03, kept E=3.62135e-03, true E=9.67435e-04 t
   bounds -6.04660e-04 to 3.64473e-03 t; kept/true=3.7432
   A^2/e1=1.1594; joint amplitude/max=0.07247
 l=200: block e1=2.44286e-04, kept E=2.41767e-04, true E=6.13774e-05 t
   bounds 1.71433e-04 to 2.41856e-04 t; kept/true=3.9390
   A^2/e1=0.2982; joint amplitude/max=0.01626
 l=800: block e1=1.53828e-05, kept E=1.53440e-05, true E=3.85050e-06 t
   bounds 1.42306e-05 to 1.53443e-05 t; kept/true=3.9849
   A^2/e1=0.0749; joint amplitude/max=0.00396
True half state, l=200: |overlaps| with kept states 0.8513, 0.3400, 0.2185, 0.1618
 weight missed by 4 states: 0.0857
 true joint amplitude/max: 1.00000
 one free-end state per block: E=6.13774e-05 t, true 6.13774e-05 t
Weak joint bond 0.01 t, l=50: relative energy error 3.30e-06
Repeated blocking, m = 8
 16 sites: E=3.40538e-02, true=3.40538e-02 t, edge product=1.000e+00
 32 sites: E=2.14912e-02, true=9.05615e-03 t, edge product=5.000e-01
 64 sites: E=1.97972e-02, true=2.33555e-03 t, edge product=1.020e-01
 128 sites: E=1.93634e-02, true=5.93060e-04 t, edge product=1.748e-02
 256 sites: E=1.92437e-02, true=1.49427e-04 t, edge product=3.051e-03
 512 sites: E=1.92147e-02, true=3.75028e-05 t, edge product=7.100e-04
 final ratio blocked/true: 512.4
6 sites, left block 2: density-matrix weights 0.2284 (particle), 0.7716 (empty)
4 targets on 32 sites, 2 kept in left half: mean loss
 density-matrix choice 0.02582, lowest-energy choice 0.03583
Density-matrix selection, 512 sites, one state per block
 growth without sweeps:
  start: E=3.36236544e-04 t, relative error 7.97e+00
  sweep 1: E=2.66279649e-04 t, relative error 6.1e+00
  sweep 2: E=2.58686406e-04 t, relative error 5.9e+00
  smallest/largest amplitude: 0.00e+00
 growth with sweeps:
  start: E=3.75481479e-05 t, relative error 1.21e-03
  sweep 1: E=3.75028000e-05 t, relative error 8.3e-08
  sweep 2: E=3.75027969e-05 t, relative error -9.5e-12
  sweep 3: E=3.75027969e-05 t, relative error -9.5e-12
  sweep 4: E=3.75027969e-05 t, relative error 8.2e-12
  sweep 5: E=3.75027969e-05 t, relative error 8.3e-12
  smallest/largest amplitude: 6.12e-03
 true E=3.75027969e-05 t; smallest/largest 6.12e-03
 overlap with true state 1.000000000
 largest residual of (H-E)psi: 9.3e-15 t
no test failed
```
